**Axial dispersion with wall consumption: exit fraction and its two limits**

The program tests \(E=e^{\mathrm{Pe}/2}/[\cosh q+\frac{1+a^2}{2a}\sinh q]\), the fraction of precursor leaving a finite tube under Danckwerts conditions. Here Pe is speed times length over dispersion coefficient, Da is residence time times the wall-consumption rate, \(a=\sqrt{1+4\mathrm{Da}/\mathrm{Pe}}\) and \(q=a\,\mathrm{Pe}/2\). Chebyshev collocation of the boundary-value problem is asserted to agree with the profile and exit value, and to confirm the first corrections to both limits, the bounds on a grid of cases and the derivative with respect to 1/Pe. A reactor joined to long inert tubes is asserted to reproduce the boundary conditions, and a two-dimensional tube with fast radial mixing to reproduce the exit formula. For the TiN example, with the rate assumed first order in TiCl\(_4\), the output gives an exit fraction of 0.241, between 0.148 for plug flow and 0.344 for perfect mixing. Reported TiN growth rates are often zero or negative order in TiCl\(_4\); the effect of dispersion on the exit fraction would then vanish or reverse. When flow and pressure are both raised tenfold, the one-dimensional model gives 0.165, but the two-dimensional tube with parabolic flow gives 0.221. The output also sizes the effects of temperature error (through the reaction probability alone), ammonia depletion, uncertain diffusivity and added gas.

## Check in Python

```python
"""
Axial dispersion with first-order wall consumption in a finite tube.

Result under test: for y'' - Pe y' - Pe Da y = 0 on 0 < x < 1 with
y(0) - y'(0)/Pe = 1 and y'(1) = 0, the exit value is
    E = exp(Pe/2) / (cosh q + (1 + a^2)/(2a) sinh q),
    a = sqrt(1 + 4 Da/Pe),  q = a Pe/2,
which tends to exp(-Da) for Pe -> infinity and 1/(1+Da) for Pe -> 0.
x  = axial position / tube length,  y = concentration / feed concentration
Pe = speed * length / dispersion coefficient
Da = (2 * wall rate coefficient / radius) * length / speed
The example treats TiN growth from dilute TiCl4 in a hot-wall tube as first order.
Lengths are in cm, times in s and pressures in Torr unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy import sparse
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.sparse.linalg import spsolve


def profile(x, Pe, Da):
    a = np.sqrt(1 + 4 * Da / Pe)
    q = a * Pe / 2
    s = 1 - x
    bottom = np.cosh(q) + (1 + a * a) / (2 * a) * np.sinh(q)
    return np.exp(Pe * x / 2) * (np.cosh(q * s) + np.sinh(q * s) / a) / bottom


def exit_fraction(Pe, Da):
    a = np.sqrt(1 + 4 * Da / Pe)
    q = a * Pe / 2
    return np.exp(Pe / 2) / (np.cosh(q) + (1 + a * a) / (2 * a) * np.sinh(q))


def collocation(Pe, Da, n=48):
    """Solve the boundary-value problem directly on Chebyshev points."""
    j = np.arange(n + 1)
    t = np.cos(np.pi * j / n)
    w = np.ones(n + 1)
    w[0] = w[-1] = 2
    w *= (-1.0) ** j
    d = np.outer(w, 1 / w) / (t[:, None] - t[None, :] + np.eye(n + 1))
    d -= np.diag(d.sum(axis=1))
    d *= -2                       # x = (1 - t)/2
    x = (1 - t) / 2
    m = d @ d - Pe * d - Pe * Da * np.eye(n + 1)
    rhs = np.zeros(n + 1)
    m[0] = -d[0]
    m[0, 0] += Pe
    rhs[0] = Pe
    m[-1] = d[-1]
    y = np.linalg.solve(m, rhs)
    return x, y, d @ y


def open_tube(Pe, Da, Pe_up=5.0, Pe_down=8.0, n=400):
    """Reactor between long inert tubes; feed value far up, zero far down."""
    h = 1 / n
    x = -4 + h * (np.arange(9 * n) + 0.5)
    inside = (x > 0) & (x < 1)
    eps = np.where(x < 0, 1 / Pe_up, np.where(inside, 1 / Pe, 1 / Pe_down))
    g = 2 / (1 / eps[:-1] + 1 / eps[1:]) / h
    band = np.zeros((3, x.size))
    band[1] = Da * h * inside
    band[1, :-1] += 0.5 + g
    band[1, 1:] += g - 0.5
    band[0, 1:] = 0.5 - g
    band[2, :-1] = -(0.5 + g)
    band[1, 0] += 2 * eps[0] / h
    band[1, -1] += 2 * eps[-1] / h
    rhs = np.zeros(x.size)
    rhs[0] = 1 + 2 * eps[0] / h
    c = solve_banded((1, 1), band, rhs)
    return c[4 * n], h / 2, (c[5 * n - 1] + c[5 * n]) / 2


def tube_2d(D, U, ks, R, L, nr=32, nz=200, radial_boost=1.0, flat=False):
    """Flow-averaged exit fraction with radial gradients resolved."""
    r = np.linspace(0, R, nr + 1)
    dr, dz = R / nr, L / nz
    area = np.pi * np.diff(r ** 2)
    if flat:
        u = np.full(nr, U)
    else:
        u = 2 * U * (1 - (r[:-1] ** 2 + r[1:] ** 2) / (2 * R * R))
    Dr = D * radial_boost
    adv = sparse.diags([-0.5, 0.0, 0.5], [-1, 0, 1], shape=(nz, nz)).tolil()
    adv[0, 0] = adv[-1, -1] = 0.5
    dif = sparse.diags([-1.0, 2.0, -1.0], [-1, 0, 1], shape=(nz, nz)).tolil()
    dif[0, 0] = dif[-1, -1] = 1.0
    g = 2 * np.pi * r[1:-1] * Dr / dr
    main = np.zeros(nr)
    main[:-1] += g
    main[1:] += g
    main[-1] += 2 * np.pi * R * ks / (1 + ks * dr / (2 * Dr))
    rad = sparse.diags([-g, main, -g], [-1, 0, 1])
    m = (sparse.kron(adv, sparse.diags(u * area))
         + sparse.kron(dif / dz, sparse.diags(D * area))
         + sparse.kron(sparse.identity(nz) * dz, rad))
    rhs = np.zeros(nr * nz)
    rhs[:nr] = u * area
    c = spsolve(m.tocsc(), rhs)
    return np.sum(u * area * c[-nr:]) / np.sum(u * area)


# ---- profile, exit value, integral balance, bounds and monotonic fall ----
worst = 0.0
for Da in (0.3, 1.5, 4.0):
    previous = np.inf
    for Pe in (0.1, 1.0, 5.0, 30.0):
        x, y, slope = collocation(Pe, Da)
        worst = max(worst, np.max(np.abs(y - profile(x, Pe, Da))))
        assert abs(y[-1] - exit_fraction(Pe, Da)) < 1e-7
        held = quad(lambda s: profile(s, Pe, Da), 0, 1)[0]
        assert abs(y[-1] - (1 - Da * held)) < 1e-7
        assert np.exp(-Da) < y[-1] < 1 / (1 + Da)
        assert np.all(slope[:-1] < 0) and y[-1] < previous
        previous = y[-1]
assert worst < 1e-7

# ---- first corrections: the remainder must fall as the square ----
Da_test = 1.5


def plug_remainder(Pe):
    series = np.exp(-Da_test) * (1 + Da_test ** 2 / Pe)
    return collocation(Pe, Da_test, 96)[1][-1] - series


def mixed_remainder(Pe):
    series = 1 / (1 + Da_test) - Pe * Da_test ** 2 / (6 * (1 + Da_test) ** 2)
    return collocation(Pe, Da_test)[1][-1] - series


plug_ratio = plug_remainder(100.0) / plug_remainder(200.0)
mixed_ratio = mixed_remainder(0.05) / mixed_remainder(0.025)
assert abs(plug_ratio - 4) < 0.15 and abs(mixed_ratio - 4) < 0.15
assert abs(exit_fraction(1000.0, Da_test) / np.exp(-Da_test) - 1) < 0.003
assert abs(exit_fraction(1e-4, Da_test) * (1 + Da_test) - 1) < 1e-4

# ---- derivative of the exit value with respect to 1/Pe ----
for Pe, Da in ((0.7, 2.0), (6.0, 1.0), (20.0, 3.0)):
    x, y, slope = collocation(Pe, Da)
    fit = np.polynomial.Chebyshev.fit(x, slope * slope[::-1], 48, domain=[0, 1])
    area_under = fit.integ()
    integral = area_under(1.0) - area_under(0.0)
    e0 = 1 / Pe
    de = 1e-3 * e0
    upper = collocation(1 / (e0 + de), Da)[1][-1]
    lower = collocation(1 / (e0 - de), Da)[1][-1]
    assert abs((upper - lower) / (2 * de) / integral - 1) < 1e-4

# ---- boundary conditions follow from long inert tubes at both ends ----
for Pe_up, Pe_down in ((5.0, 8.0), (9.0, 6.0)):
    c_in_reactor, x_in_reactor, open_exit = open_tube(3.0, 2.0, Pe_up, Pe_down)
    assert abs(open_exit - exit_fraction(3.0, 2.0)) < 1e-4
    assert abs(c_in_reactor - profile(x_in_reactor, 3.0, 2.0)) < 1e-4

# ---- example inputs (rough typical values for the materials data) ----
T = 900.0
pressure = 1.0
flow_sccm = 50.0
R, L = 5.0, 40.0
D_times_p = 350.0                 # cm^2 Torr/s, TiCl4 in nitrogen
gamma = 4e-4                      # reaction probability per wall hit
molar_mass = 189.7                # g/mol, TiCl4
feed_fraction = 0.01              # TiCl4 in the total feed
ammonia_ratio = 10.0              # NH3 per TiCl4 in the feed
site_density = 5.2e22             # TiN formula units per cm^3
E_act = 0.6                       # eV, wall reaction
torr = const.torr

mass = molar_mass * 1e-3 / const.N_A
kT = const.k * T
mean_speed = 100 * np.sqrt(8 * kT / (np.pi * mass))
v_scale = np.sqrt(kT / mass)
wall_hits = quad(lambda s: s * np.exp(-s * s / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
assert abs(100 * v_scale * wall_hits / (mean_speed / 4) - 1) < 1e-8
ks = gamma * mean_speed / 4


def conditions(sccm, p):
    volume_flow = sccm / 60 * (T / 273.15) * (const.atm / torr / p)
    U = volume_flow / (np.pi * R * R)
    D = D_times_p / p
    return U, D, U * L / D, 2 * ks * L / (R * U)


U, D, Pe, Da = conditions(flow_sccm, pressure)
E = exit_fraction(Pe, Da)
y_start = profile(0.0, Pe, Da)
fast = tube_2d(D, U, ks, R, L, radial_boost=1e5)
assert abs(fast - E) < 2e-4       # second-order axial grid error

density = pressure * torr / kT * 1e-6
growth_unit = ks * feed_fraction * density / site_density * 1e7 * 60

print(f"largest profile error against collocation: {worst:.1e}")
print(f"remainder ratio on doubling Pe, plug side: {plug_ratio:.3f}")
print(f"remainder ratio on halving Pe, mixed side: {mixed_ratio:.3f}")
print(f"temperature: {T:.0f} K; pressure: {pressure:.1f} Torr")
print(f"total feed: {flow_sccm:.0f} sccm (273.15 K, 1 atm)")
print(f"tube radius: {R:.1f} cm; length: {L:.1f} cm")
print(f"diffusivity: {D:.0f} cm^2/s; reaction probability: {gamma:.1e}")
print(f"TiCl4 molar mass: {molar_mass:.1f} g/mol")
print(f"TiCl4 feed fraction: {feed_fraction:.3f}; NH3/TiCl4: {ammonia_ratio:.0f}")
print(f"TiN formula-unit density: {site_density:.2e} cm^-3")
print(f"mean molecular speed: {mean_speed:.0f} cm/s")
print(f"wall rate coefficient: {ks:.3f} cm/s")
print(f"volume rate coefficient 2 ks/R: {2 * ks / R:.3f} 1/s")
print(f"gas speed: {U:.2f} cm/s; residence time: {L / U:.3f} s")
print(f"Pe: {Pe:.3f}; Da: {Da:.3f}")
print(f"a: {np.sqrt(1 + 4 * Da / Pe):.4f}; "
      f"q: {np.sqrt(1 + 4 * Da / Pe) * Pe / 2:.4f}")
print(f"exit fraction E: {E:.4f}; conversion: {100 * (1 - E):.1f} %")
print(f"plug-flow exit: {np.exp(-Da):.4f}; mixed exit: {1 / (1 + Da):.4f}")
print(f"fraction just inside inlet: {y_start:.4f}")
print(f"growth at inlet: {growth_unit * y_start:.2f} nm/min")
print(f"growth at exit: {growth_unit * E:.2f} nm/min")
print(f"inlet/exit growth ratio: {y_start / E:.3f}; plug flow: {np.exp(Da):.3f}")
U2, D2, Pe2, Da2 = conditions(flow_sccm, 2 * pressure)
print(f"pressure doubled, same sccm: Pe {Pe2:.3f}, Da {Da2:.3f}, "
      f"E {exit_fraction(Pe2, Da2):.4f}")

# ---- path between the limits, with radial gradients resolved ----
print("flow and pressure scaled together (exit fractions):")
for scale in (0.1, 1.0, 10.0):
    Us, Ds, Pes, Das = conditions(scale * flow_sccm, scale * pressure)
    flat = tube_2d(Ds, Us, ks, R, L, flat=True)
    full = tube_2d(Ds, Us, ks, R, L)
    assert abs(Das / Da - 1) < 1e-12
    print(f" x{scale:g}: Pe {Pes:.3f}, 1D {exit_fraction(Pes, Das):.4f}, "
          f"2D flat {flat:.4f}, 2D parabolic {full:.4f}")
    print(f"   ks R/D: {ks * R / Ds:.4f}; U R/D: {Us * R / Ds:.3f}")
finer = tube_2d(Ds, Us, ks, R, L, nr=64, nz=400)
assert abs(finer - full) < 5e-4
print(f"2D grid change at x10: {abs(finer - full):.1e}")

# ---- sizes of other neglected effects at the base conditions ----
kB_eV = const.k / const.e
hot = np.exp(E_act / kB_eV * (1 / T - 1 / (T + 10)))
print(f"+10 K wall, {E_act:.1f} eV: rate x{hot:.3f}, "
      f"E {exit_fraction(Pe, Da * hot):.4f}")
print(f"D 20 % lower: E {exit_fraction(Pe / 0.8, Da):.4f}; "
      f"20 % higher: E {exit_fraction(Pe / 1.2, Da):.4f}")
# 6 TiCl4 + 8 NH3 -> 6 TiN + 24 HCl + N2
used_ammonia = (8 / 6) * (1 - E) / ammonia_ratio
expansion = feed_fraction * (25 - 14) / 6 * (1 - E)
print(f"ammonia used by exit: {100 * used_ammonia:.1f} %; "
      f"E if rate fell so everywhere: {exit_fraction(Pe, Da * (1 - used_ammonia)):.4f}")
print(f"molar flow increase by exit: {100 * expansion:.2f} %; E if everywhere: "
      f"{exit_fraction(Pe * (1 + expansion), Da / (1 + expansion)):.4f}")
diameter = 0.37e-9                # m, nitrogen molecule
free_path = 100 / (np.sqrt(2) * np.pi * diameter ** 2 * density * 1e6)
print(f"nitrogen mean free path: {free_path * 10:.3f} mm "
      f"(diameter {diameter * 1e9:.2f} nm); path/radius: {free_path / R:.4f}")
heat_diffusivity = 1000.0 / pressure
print(f"gas heating length U R^2/alpha if axial conduction is ignored: {U * R * R / heat_diffusivity:.2f} cm "
      f"(alpha {heat_diffusivity:.0f} cm^2/s)")
viscosity = 4e-5                  # Pa s, nitrogen near 900 K
drop = 8 * viscosity * (U / 100) * (L / 100) / (R / 100) ** 2 / torr
print(f"pressure drop: {drop:.1e} Torr (viscosity {viscosity:.0e} Pa s)")
print("every check passed")
```

It prints:

```
largest profile error against collocation: 1.2e-11
remainder ratio on doubling Pe, plug side: 3.939
remainder ratio on halving Pe, mixed side: 3.969
temperature: 900 K; pressure: 1.0 Torr
total feed: 50 sccm (273.15 K, 1 atm)
tube radius: 5.0 cm; length: 40.0 cm
diffusivity: 350 cm^2/s; reaction probability: 4.0e-04
TiCl4 molar mass: 189.7 g/mol
TiCl4 feed fraction: 0.010; NH3/TiCl4: 10
TiN formula-unit density: 5.20e+22 cm^-3
mean molecular speed: 31694 cm/s
wall rate coefficient: 3.169 cm/s
volume rate coefficient 2 ks/R: 1.268 1/s
gas speed: 26.57 cm/s; residence time: 1.505 s
Pe: 3.037; Da: 1.909
a: 1.8746; q: 2.8461
exit fraction E: 0.2406; conversion: 75.9 %
plug-flow exit: 0.1483; mixed exit: 0.3438
fraction just inside inlet: 0.6967
growth at inlet: 2.73 nm/min
growth at exit: 0.94 nm/min
inlet/exit growth ratio: 2.896; plug flow: 6.744
pressure doubled, same sccm: Pe 3.037, Da 3.817, E 0.0903
flow and pressure scaled together (exit fractions):
 x0.1: Pe 0.304, 1D 0.3242, 2D flat 0.3245, 2D parabolic 0.3246
   ks R/D: 0.0045; U R/D: 0.038
 x1: Pe 3.037, 1D 0.2406, 2D flat 0.2436, 2D parabolic 0.2455
   ks R/D: 0.0453; U R/D: 0.380
 x10: Pe 30.365, 1D 0.1645, 2D flat 0.1963, 2D parabolic 0.2207
   ks R/D: 0.4528; U R/D: 3.796
2D grid change at x10: 1.1e-06
+10 K wall, 0.6 eV: rate x1.089, E 0.2180
D 20 % lower: E 0.2298; 20 % higher: E 0.2495
ammonia used by exit: 10.1 %; E if rate fell so everywhere: 0.2702
molar flow increase by exit: 1.39 %; E if everywhere: 0.2437
nitrogen mean free path: 0.153 mm (diameter 0.37 nm); path/radius: 0.0031
gas heating length U R^2/alpha if axial conduction is ignored: 0.66 cm (alpha 1000 cm^2/s)
pressure drop: 1.0e-04 Torr (viscosity 4e-05 Pa s)
every check passed
```
